# Complete phonon reflection by a side oscillator on a harmonic chain: a program that tests the result

```python
"""Result under test: a mass m tied by a spring k to one atom of a harmonic
chain (masses M, springs K, spacing a) stops phonons completely at
Omega = sqrt(k/m), provided Omega lies inside the band 0 < w < 2 sqrt(K/M).
Transmission: T = (Omega^2-w^2)^2 / ((Omega^2-w^2)^2 + w^2 Gamma^2),
Gamma = k/(2Z), Z = K sin(theta)/w, theta = phase advance per atom.
Reduced units in the calculations: M = K = 1, so frequencies are in sqrt(K/M);
mu = m/M and kap = k/K. Time factor exp(-i w t).
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar


def scatter(w, mu, kap, loss=0.0, side=0.0, ground=0.0, half=3):
    """Solve the equations of motion of a segment with open ends.
    loss: damping rate of side mass; side: springs to the two neighbours;
    ground: spring from every chain atom to fixed surroundings.
    Returns t, r, displacement of atom 0, displacement of side mass."""
    theta = np.arccos(1 - (w**2 - ground) / 2)
    size = 2 * half + 1
    mat = np.zeros((size + 1, size + 1), complex)
    rhs = np.zeros(size + 1, complex)
    for j in range(size):
        mat[j, j] = w**2 - ground - 2
        if j > 0:
            mat[j, j - 1] = 1
        if j < size - 1:
            mat[j, j + 1] = 1
    out = np.exp(1j * theta)
    start = np.exp(-1j * theta * half)
    mat[0, 0] += out
    mat[size - 1, size - 1] += out
    rhs[0] = -start * (1 / out - out)
    for site, spring in ((half, kap), (half - 1, side), (half + 1, side)):
        mat[site, site] -= spring
        mat[site, size] += spring
        mat[size, site] += spring
        mat[size, size] -= spring
    mat[size, size] += mu * (w**2 + 1j * w * loss)
    sol = np.linalg.solve(mat, rhs)
    return (sol[size - 1] * start, (sol[0] - start) * start,
            sol[half], sol[size])


def gamma_of(w, kap):
    """k/(2Z) for the plain chain."""
    return kap * w / (2 * np.sin(np.arccos(1 - w**2 / 2)))


def t_formula(w, mu, kap):
    return 1 / (1 - 1j * w * gamma_of(w, kap) / (kap / mu - w**2))


def full_width(mu, kap, ground=0.0):
    """Distance between the half-transmission points, from the direct solve."""
    centre = np.sqrt(kap / mu)

    def excess(w):
        return abs(scatter(w, mu, kap, ground=ground)[0])**2 - 0.5
    return (brentq(excess, centre, 1.4 * centre)
            - brentq(excess, 0.6 * centre, centre))


def evolve(u, vel, v, vv, mu, kap, duration, dt=0.1):
    """Velocity-Verlet motion of a long chain, side mass on the middle atom."""
    u, vel = u.copy(), vel.copy()
    mid = len(u) // 2

    def accel():
        f = -2 * u
        f[1:] += u[:-1]
        f[:-1] += u[1:]
        pull = kap * (v - u[mid])
        f[mid] += pull
        return f, -pull / mu
    f, fv = accel()
    for _ in range(int(round(duration / dt))):
        vel += 0.5 * dt * f
        vv += 0.5 * dt * fv
        u += dt * vel
        v += dt * vv
        f, fv = accel()
        vel += 0.5 * dt * f
        vv += 0.5 * dt * fv
    return u, vel, v, vv


def packet_test(w0, mu, kap, length=4096, begin=1000, sigma=150.0):
    """Transmitted energy fraction: time integration and spectral average."""
    n = np.arange(length)
    q0 = 2 * np.arcsin(w0 / 2)
    shape = np.exp(-(n - begin)**2 / (2 * sigma**2) + 1j * q0 * n)
    spec = np.fft.fft(shape)
    wq = 2 * np.abs(np.sin(np.pi * np.fft.fftfreq(length)))
    u = shape.real
    vel = np.fft.ifft(-1j * wq * spec).real
    total = 0.5 * np.sum(vel**2) + 0.5 * np.sum(np.diff(u)**2)
    u, vel, _, _ = evolve(u, vel, 0.0, 0.0, mu, kap,
                          2100 / np.cos(q0 / 2))
    right = length // 2 + 10
    passed = 0.5 * np.sum(vel[right:]**2) + 0.5 * np.sum(np.diff(u[right:])**2)
    weight = np.abs(spec)**2 * wq**2
    keep = weight > 1e-12 * weight.max()
    trans = np.abs(t_formula(wq[keep], mu, kap))**2
    return passed / total, np.sum(weight[keep] * trans) / np.sum(weight[keep])


# Example parameters: sound speed and band top roughly as for axial motion in
# a selenium chain; the gap inside the real chain's band is not modelled
M_u, K_si, a_nm = 79.0, 75.0, 0.165
m_u, k_si = 16.0, 15.0
M_si, m_si = M_u * sc.atomic_mass, m_u * sc.atomic_mass
mu, kap = m_u / M_u, k_si / K_si
unit = np.sqrt(K_si / M_si)
thz = unit / (2 * np.pi) / 1e12
Om = np.sqrt(kap / mu)
Gam = gamma_of(Om, kap)
theta_om = 2 * np.arcsin(Om / 2)

# Transmission and reflection amplitudes across the band
for w in np.linspace(0.05, 1.95, 40):
    t, r, u0, v = scatter(w, mu, kap)
    assert abs(t - t_formula(w, mu, kap)) < 1e-9
    assert abs(abs(t)**2 + abs(r)**2 - 1) < 1e-10

# Complete reflection for light and heavy side masses with the same Omega
for ratio in (0.01, 0.2, 1.0, 10.0):
    t, r, u0, v = scatter(Om, ratio, ratio * Om**2)
    assert abs(t) < 1e-10 and abs(r + 1) < 1e-10 and abs(u0) < 1e-10
v_res = scatter(Om, mu, kap)[3]
assert abs(v_res - 1j * Om / Gam) < 1e-9 * abs(v_res)

# The free-pair frequency is not the zero
w_pair = np.sqrt(kap * (1 / mu + 1))
T_pair = abs(scatter(w_pair, mu, kap)[0])**2
assert T_pair > 0.5

# Oscillator above the band: no zero inside; long waves: small reflection
high = [abs(scatter(w, mu, mu * 2.6**2)[0])**2
        for w in np.linspace(0.05, 1.9, 60)]
assert min(high) > 0.1
R_low = abs(scatter(0.01, mu, kap)[1])**2
assert abs(R_low / (mu * 0.01 / 2)**2 - 1) < 2e-3

# Width of the dip; for a light side mass and Omega well below the band top,
# corrections are of second order in Gamma/Omega
width = full_width(mu, kap)
assert abs(width / Gam - 1) < 0.01

# Wave packets on the zero and half a width above it
on_sim, on_pred = packet_test(Om, mu, kap)
off_sim, off_pred = packet_test(Om + Gam / 2, mu, kap)
assert abs(on_sim / on_pred - 1) < 0.02
assert abs(off_sim / off_pred - 1) < 0.02

# Ringing side mass, ten times lighter so that Gamma/Omega is about 0.01;
# residual motion of atom 0 modulates its energy by a few per cent at most
mu_l, kap_l = mu / 10, kap / 10
rest = np.zeros(1200)
state = evolve(rest, rest, 1.0, 0.0, mu_l, kap_l, 50)
later = evolve(*state, mu_l, kap_l, 200)


def side_energy(s):
    return 0.5 * mu_l * s[3]**2 + 0.5 * kap_l * (s[2] - s[0][600])**2


decay = np.log(side_energy(state) / side_energy(later)) / 200
assert abs(decay / gamma_of(Om, kap_l) - 1) < 0.04

# Neglected effect: damping of the side mass
life_ps = 10.0
loss = 1 / (life_ps * 1e-12) / unit
t_loss, r_loss, _, _ = scatter(Om, mu, kap, loss=loss)
assert abs(t_loss - 1 / (1 + Gam / loss + 1j * Gam / Om)) < 1e-9
absorbed = 1 - abs(t_loss)**2 - abs(r_loss)**2

# Neglected effect: weak springs from side mass to neighbouring atoms
side_si = 0.05 * k_si
found = minimize_scalar(
    lambda x: abs(scatter(x * Om, mu, kap, side=side_si / K_si)[0])**2,
    bounds=(0.8, 1.25), method="bounded", options={"xatol": 1e-9})
assert found.fun < 1e-9

# Neglected effect: surrounding chains at rest hold every atom
ground_si = 10.0
ground = ground_si / K_si
assert abs(scatter(Om, mu, kap, ground=ground)[0]) < 1e-10
width_ground = full_width(mu, kap, ground)

# Neglected effect: tilted side spring opens a transverse branch
Kt_si, tilt_deg = 30.0, 10.0
Kt = Kt_si / K_si
c, s = np.cos(np.radians(tilt_deg)), np.sin(np.radians(tilt_deg))
flow_l = np.sin(theta_om)
flow_t = Kt * np.sin(np.arccos(1 - Om**2 / (2 * Kt)))
system = np.array([[2j * flow_l - kap * c * c, -kap * c * s, kap * c],
                   [-kap * c * s, 2j * flow_t - kap * s * s, kap * s],
                   [kap * c, kap * s, mu * Om**2 - kap]])
ul, ut, _ = np.linalg.solve(system, [2j * flow_l, 0, 0])
same = abs(ul)**2
converted = abs(ut)**2 * flow_t / flow_l
assert abs(same + abs(ul - 1)**2 + 2 * converted - 1) < 1e-10
assert abs(ul - s * s / flow_t / (c * c / flow_l + s * s / flow_t)) < 1e-10

# Neglected effect: anharmonic side bond, Morse levels in units hbar*Omega;
# only the mean shift enters T, not the spread of the transition frequencies,
# which at room temperature exceeds the width of the dip
Om_si = Om * unit
length_si = np.sqrt(sc.hbar / (m_si * Om_si))
morse_nm = 15.0
beta = morse_nm * 1e9 * length_si
depth = 1 / (2 * beta**2)
x = np.arange(-6, 40, 0.01)
diag = 1 / 0.01**2 + depth * (1 - np.exp(-beta * x))**2
levels, vecs = eigh_tridiagonal(diag, np.full(len(x) - 1, -0.5 / 0.01**2),
                                select="i", select_range=(0, 19))
moments = np.array([np.dot(vecs[:, j] * x, vecs[:, j + 1])**2
                    for j in range(19)])


def mean_frequency(temp):
    """Mean one-quantum transition frequency / Omega, weighted by response,
    from the lowest twenty levels only."""
    p = np.exp(-(levels - levels[0]) * sc.hbar * Om_si / (sc.k * temp))
    strength = (p[:-1] - p[1:]) * moments
    return np.sum(strength * np.diff(levels)) / np.sum(strength)


ratio77, ratio300 = mean_frequency(77.0), mean_frequency(300.0)
shift77 = 1 / (2 * depth) / np.tanh(sc.hbar * Om_si / (2 * sc.k * 77.0))
assert abs((1 - ratio77) / shift77 - 1) < 0.1
T77 = abs(scatter(Om, mu, kap * ratio77**2)[0])**2
T300 = abs(scatter(Om, mu, kap * ratio300**2)[0])**2

print(f"chain mass M = {M_u:.0f} u, spring K = {K_si:.0f} N/m")
print(f"spacing a = {a_nm:.3f} nm")
print(f"side mass m = {m_u:.0f} u, side spring k = {k_si:.0f} N/m")
print(f"mass ratio m/M = {mu:.4f}, spring ratio k/K = {kap:.4f}")
print(f"sound speed = {a_nm * 1e-9 * unit / 1e3:.2f} km/s")
print(f"band top = {2 * thz:.3f} THz")
print(f"fixed-base frequency Omega/2pi = {Om * thz:.3f} THz")
print(f"Omega = {Om_si / 1e12:.2f} rad/ps")
print(f"phonon energy at Omega = {sc.hbar * Om_si / sc.e * 1e3:.2f} meV")
print(f"phase per atom at Omega = {theta_om:.4f} rad")
print(f"wavelength at Omega = {2 * np.pi * a_nm / theta_om:.3f} nm")
print(f"impedance Z = {np.sin(theta_om) / Om * np.sqrt(K_si * M_si):.3e} kg/s")
print(f"Gamma = {Gam * unit / 1e12:.3f} 1/ps")
print(f"Gamma/2pi = {Gam * thz:.4f} THz")
print(f"Gamma/Omega = {Gam / Om:.4f}")
print(f"full width from direct solve = {width * thz:.4f} THz")
print(f"side amplitude / incident amplitude = {abs(v_res):.3f}")
print(f"T at Omega, direct solve = {abs(scatter(Om, mu, kap)[0])**2:.1e}")
print(f"free-pair frequency = {w_pair * thz:.3f} THz, T there = {T_pair:.3f}")
for f in (1.0, 2.0, 3.0, 3.5, 4.0, 4.5, 5.0, 6.0, 7.0):
    print(f"T at {f:.1f} THz = {abs(t_formula(f / thz, mu, kap))**2:.4f}")
print(f"packet at Omega: passed {on_sim:.5f}, predicted {on_pred:.5f}")
print(f"packet at Omega+Gamma/2: passed {off_sim:.4f}, "
      f"predicted {off_pred:.4f}")
print(f"ringing test, m and k ten times smaller: decay/Gamma = "
      f"{decay / gamma_of(Om, kap_l):.4f}")
print(f"assumed side-mass energy lifetime = {life_ps:.0f} ps")
print(f"with this loss: T = {abs(t_loss)**2:.5f}, "
      f"R = {abs(r_loss)**2:.4f}, absorbed = {absorbed:.4f}")
print(f"assumed springs to two neighbours = {side_si:.2f} N/m each")
print(f"zero then at {found.x * Om * thz:.3f} THz")
print(f"assumed holding spring of surroundings = {ground_si:.0f} N/m")
print(f"zero unmoved, full width then = {width_ground * thz:.4f} THz")
print(f"assumed tilt = {tilt_deg:.0f} deg, "
      f"transverse spring = {Kt_si:.0f} N/m")
print(f"forward energy, same branch = {same:.5f}")
print(f"forward energy, transverse branch = {converted:.5f}")
print(f"backward energy, transverse branch = {converted:.5f}")
print(f"assumed Morse range parameter = {morse_nm:.0f} 1/nm")
print(f"Morse depth = {depth * sc.hbar * Om_si / sc.e:.3f} eV")
print(f"mean side frequency at 77 K = {ratio77 * Om * thz:.3f} THz")
print(f"mean side frequency at 300 K, twenty levels = {ratio300 * Om * thz:.3f} THz")
print(f"T at harmonic Omega with 77 K mean shift, no spread = {T77:.3f}")
print(f"T at harmonic Omega with 300 K mean shift, no spread = {T300:.3f}")
print("tests ok")
```

Printed output:

```
chain mass M = 79 u, spring K = 75 N/m
spacing a = 0.165 nm
side mass m = 16 u, side spring k = 15 N/m
mass ratio m/M = 0.2025, spring ratio k/K = 0.2000
sound speed = 3.95 km/s
band top = 7.611 THz
fixed-base frequency Omega/2pi = 3.782 THz
Omega = 23.76 rad/ps
phonon energy at Omega = 15.64 meV
phase per atom at Omega = 1.0400 rad
wavelength at Omega = 0.997 nm
impedance Z = 2.722e-12 kg/s
Gamma = 2.755 1/ps
Gamma/2pi = 0.4385 THz
Gamma/Omega = 0.1160
full width from direct solve = 0.4399 THz
side amplitude / incident amplitude = 8.624
T at Omega, direct solve = 3.3e-32
free-pair frequency = 4.147 THz, T there = 0.703
T at 1.0 THz = 0.9992
T at 2.0 THz = 0.9942
T at 3.0 THz = 0.9479
T at 3.5 THz = 0.6515
T at 4.0 THz = 0.4742
T at 4.5 THz = 0.8870
T at 5.0 THz = 0.9473
T at 6.0 THz = 0.9716
T at 7.0 THz = 0.9632
packet at Omega: passed 0.00497, predicted 0.00497
packet at Omega+Gamma/2: passed 0.4753, predicted 0.4753
ringing test, m and k ten times smaller: decay/Gamma = 1.0043
assumed side-mass energy lifetime = 10 ps
with this loss: T = 0.00123, R = 0.9312, absorbed = 0.0676
assumed springs to two neighbours = 0.75 N/m each
zero then at 4.003 THz
assumed holding spring of surroundings = 10 N/m
zero unmoved, full width then = 0.4628 THz
assumed tilt = 10 deg, transverse spring = 30 N/m
forward energy, same branch = 0.00416
forward energy, transverse branch = 0.06034
backward energy, transverse branch = 0.06034
assumed Morse range parameter = 15 1/nm
Morse depth = 0.208 eV
mean side frequency at 77 K = 3.605 THz
mean side frequency at 300 K, twenty levels = 3.193 THz
T at harmonic Omega with 77 K mean shift, no spread = 0.428
T at harmonic Omega with 300 K mean shift, no spread = 0.923
tests ok
```
